# Ballistic transport does not beat the thermal subthreshold swing

Take a wire with one conducting mode, filled from a source contact at temperature \(T\). A gate sets the height \(E_b\) of a barrier in the wire, measured from the source Fermi level. The drain bias is large, so nothing enters from the drain. Nothing scatters: every electron with energy above \(E_b\) crosses, and every electron below it turns back. If \(E_b\) is many \(kT\), the Fermi function above the barrier is \(e^{-E/kT}\), and the current is

\[
I=\frac{2e}{h}\int_{E_b}^{\infty}e^{-E/kT}\,dE=\frac{2e}{h}\,kT\,e^{-E_b/kT}.
\]

To raise this current tenfold the barrier must fall by \(kT\ln 10\), which is 59.5 meV at 300 K. No mobility or collision time appears in the formula. If an obstacle now passes half the electrons at every energy, the current halves at every barrier height, and the tenfold step still costs 59.5 meV.

## The belief and its appeal

The belief is that the familiar 60 mV per decade is a penalty for imperfect transport, so that a ballistic channel would switch more sharply. Two correct facts make it tempting.

First, removing scattering does improve the transistor. At fixed gate voltage the current rises, and so does the transconductance. With the swing defined as

\[
S=\frac{dV_G}{d\log_{10}I}=\frac{\ln 10}{d\ln I/dV_G},
\]

the transconductance is \(dI/dV_G=I\ln 10/S\). It doubles when \(I\) doubles at the same \(S\). On a linear plot the ballistic curve is steeper; on a logarithmic plot, below threshold, it is the same curve moved upward.

Second, a ballistic barrier is a sharp energy filter, with transmission jumping from 0 to 1 at \(E_b\). A sharp filter suggests a sharp switch. But the current is the filter multiplied by the supply of electrons, and the supply has a tail of width \(kT\).

The true statement needs conditions. The source is filled by one Fermi function and can fill every mode the channel accepts, at every energy. All the current flows in the conduction band. The gate is passive: one volt moves the barrier by at most one electronvolt. The drain is at the same temperature as the source and accepts every electron the channel delivers, at every energy. Electrons move classically, or tunnel as in the semiclassical estimate. Then a ballistic channel has \(S\ge (kT/e)\ln 10\). Wave reflection at very sharp barrier edges lies outside these conditions and can undercut the bound, by about 1 mV/decade for the barrier used below and by 6 or more for very shallow steps at low bias.

## The current over the barrier

Consider a film of width \(W\) with \(g_v\) equivalent valleys and spin degeneracy 2. Let \(\varepsilon=E-E_b\) be the energy above the barrier top, \(m_y\) the mass along the width, and \(t(\varepsilon)\) the transmission, the same in both directions. The source and drain Fermi functions are

\[
f_S=\frac{1}{1+e^{E/kT}},\qquad f_D=\frac{1}{1+e^{(E+eV_D)/kT}},\qquad F=f_S-f_D .
\]

Electrons from the source cross with \(k_x>0\), and those from the drain subtract. Hence

\[
\frac{I}{W}=\frac{2eg_v}{4\pi^2}\int_{k_x>0}dk_x\int dk_y\,v_x\,t\,F .
\]

At fixed \(k_y\), \(v_x\,dk_x=d\varepsilon/\hbar\). At fixed \(\varepsilon\), the transverse energy cannot exceed \(\varepsilon\), so \(k_y\) runs over an interval of length \(2\sqrt{2m_y\varepsilon}/\hbar\). Therefore

\[
\frac{I}{W}=\frac{eg_v}{\pi^2\hbar^2}\int_0^\infty\!\sqrt{2m_y\varepsilon}\;t(\varepsilon)\,F(E_b+\varepsilon)\,d\varepsilon .
\]

How does scattering enter \(t\)? In a flat channel of length \(L\), let \(j_+\) and \(j_-\) be the forward and backward fluxes and \(\lambda\) the mean free path for reversal. Each flux loses carriers to the other:

\[
\frac{dj_+}{dx}=-\frac{j_+-j_-}{\lambda},\qquad \frac{dj_-}{dx}=-\frac{j_+-j_-}{\lambda}.
\]

Subtracting shows that \(j=j_+-j_-\) is constant, so \(j_+(L)=j_+(0)-jL/\lambda\). With no injection from the drain, \(j_-(L)=0\) and \(j_+(L)=j\). Solving for \(j\) gives

\[
t=\frac{j}{j_+(0)}=\frac{\lambda}{\lambda+L}.
\]

For \(L=15\) nm this is 0.500 at \(\lambda=15\) nm and 0.0909 at \(\lambda=1.5\) nm. One-dimensional random walks of 200,000 particles gave 0.5004 and 0.0912. In a film with isotropic scattering and free path \(l\), the same formula holds within about 2 % for these two cases if \(\lambda=\pi l/2\). The ballistic limit \(\lambda\to\infty\) gives \(t=1\).

## Why the slope is bounded

Collect all non-negative factors that depend on \(\varepsilon\) alone into \(G(\varepsilon)\), so that \(I=\int_0^\infty G(\varepsilon)F(E_b+\varepsilon)\,d\varepsilon\). Lowering the barrier changes only the argument of \(F\). Each Fermi function obeys \(-df/dE=f(1-f)/kT\), so

\[
-kT\frac{dF}{dE}=f_S-f_D-(f_S^2-f_D^2)=F\,(1-f_S-f_D).
\]

Inserting this and dividing by \(I\) gives

\[
-\frac{d\ln I}{dE_b}=\frac{1}{kT}\,\frac{\int GF(1-f_S-f_D)\,d\varepsilon}{\int GF\,d\varepsilon}
\equiv\frac{\langle 1-f_S-f_D\rangle}{kT}<\frac{1}{kT}.
\]

For \(V_D>0\) the weight \(GF\) is non-negative, and \(1-f_S-f_D\) is less than one, which proves the inequality. It holds for \(t=1\) and for any other \(t(\varepsilon)\) that moves with the barrier. In 300 trials with random transmissions, barriers and drain biases, the largest value of \(-kT\,d\ln I/dE_b\) was 0.99999993.

The gate does not control the barrier perfectly. Let \(\alpha_G\) and \(\alpha_D\) be the fractions of gate and drain voltage that reach the barrier top, \(N\) the electron density there, and \(C_\Sigma\) the total capacitance per area:

\[
E_b=E_0-e(\alpha_GV_G+\alpha_DV_D)+\frac{e^2N(E_b)}{C_\Sigma}.
\]

Differentiate with respect to \(V_G\) at fixed \(V_D\), and define \(q=-(e^2/C_\Sigma)\,dN/dE_b\). This is positive because a lower barrier holds more electrons. Then

\[
\frac{dE_b}{dV_G}=-e\alpha_G-q\frac{dE_b}{dV_G}
\quad\Rightarrow\quad
\frac{dE_b}{dV_G}=-\frac{e\alpha_G}{1+q},
\]

and, wherever the average is positive,

\[
S=\frac{kT\ln 10}{e}\;\frac{1+q}{\alpha_G\,\langle 1-f_S-f_D\rangle}.
\]

Imperfect gate control, channel charge and degeneracy each raise \(S\) above the thermal value. Far below threshold, \(q\to0\) and the average tends to one, leaving \(S=kT\ln10/(e\alpha_G)\).

In that regime, with constant \(t\), \(I\propto t\,e^{e\alpha_GV_G/kT}\). A scattering device therefore reaches the ballistic current after an extra gate voltage

\[
\Delta V_G=\frac{kT}{e\alpha_G}\ln\frac1t .
\]

When \(t\) does not change with the gate, this sideways shift is what ballistic transport buys below threshold.

## A 15 nm silicon channel

Take a double-gate silicon film with rough, round parameters: \(L=15\) nm, two valleys of in-plane mass 0.19 electron masses, 1 nm of oxide on each side, \(V_D=0.6\) V and 300 K. Set \(\alpha_G=0.95\), \(\alpha_D=0.03\), \(E_0=0.40\) eV and \(C_\Sigma=C_G/\alpha_G\), with gate capacitance \(C_G=6.9\) µF/cm². At \(V_G=0\) the channel charge is negligible and

\[
E_b=0.40-0.03\times0.6=0.382\ \text{eV}.
\]

The barrier top is placed at the source end of the scattering region. The density there counts electrons sent forward by the source, the fraction \(1-t\) reflected back, and the fraction \(t\) arriving from the drain:

\[
N=\tfrac12N_{2D}\left[(2-t)\ln(1+e^{-E_b/kT})+t\ln(1+e^{-(E_b+eV_D)/kT})\right],
\]

where \(N_{2D}=g_vmkT/(\pi\hbar^2)=4.10\times10^{12}\) cm⁻². Solving for \(E_b\) at each gate voltage, with \(t\) held fixed, gives the following currents in µA/µm and swings in mV/decade.

| \(V_G\) (V) | \(I\), ballistic | \(I\), \(t=0.5\) | \(S\), ballistic | \(S\), \(t=0.5\) |
|---|---|---|---|---|
| 0.0 | 0.000155 | 0.0000776 | 62.66 | 62.66 |
| 0.1 | 0.00612 | 0.00306 | 62.66 | 62.66 |
| 0.3 | 9.09 | 4.46 | 65.6 | 66.7 |
| 0.4 | 166 | 70.1 | 112 | 122 |
| 0.5 | 695 | 261 | 230 | 248 |

The first row is \(59.53/0.95=62.66\) mV/decade. From 0 to 0.1 V the current should rise by \(100/62.66=1.596\) decades, a factor of 39.4, and the table agrees. Removing scattering doubles the current and leaves the swing alone. Even at \(\lambda=1.5\) nm, where the current is eleven times below ballistic, the swing at \(V_G=0\) is 62.66 mV/decade.

The sideways shift for \(t=0.5\) is \((25.85/0.95)\ln2=18.9\) mV, and the solved curves give 18.86 mV. For \(\lambda=1.5\) nm they give 65.3 mV.

Near and above threshold, at this drain bias, the ballistic swing is the lower one. At equal barrier height, the factor \(2-t\) gives the scattering device more charge, so at equal \(V_G\) its barrier is higher. A higher barrier means less degeneracy, which by itself would lower \(S\). The larger \(S\) must therefore come from a larger \(q\): reflected electrons screen the gate. Scattering does cost slope here, but both swings are already above the thermal value. Holding \(t\) at its flat-channel value is crude at this bias, because an electron scattered after falling down the drain drop often lacks the forward energy to climb back. Elastic two-dimensional walks with the same free path give \(t\approx0.56\) when the 0.6 V drops over the last 5 nm and \(t\approx0.81\) when it drops evenly along the channel; with \(t\) fixed at 0.81 the swing at 0.4 V is 116 rather than 122. The cost depends on where the top lies. For source electrons the flux equations give \(j_++j_-=(2-t)\,j_+(0)\) at the source end, \(j_+(0)\) at mid-channel and \(t\,j_+(0)\) at the drain end. With \(N\) taken at mid-channel the two swings are equal, and with \(N\) at the drain end the \(t=0.5\) swing at 0.4 V is 98 mV/decade, below the ballistic 112. The order is not general: at \(V_D=0.05\) V and \(V_G=0.6\) V the \(t=0.5\) swing is the lower one, by 36 mV/decade.

## The source tail as the cause

If the source tail sets the slope, changing the tail must change the slope. For a barrier of 0.25 eV, an ideal gate and a drain at 0.6 V, a source at 300 K facing a drain at 200 K gives 59.5 mV/decade. Exchanging the temperatures gives 39.7 mV/decade, which is \(59.5\times200/300\). At this bias the drain sends almost nothing over the barrier, and the slope follows the source. At low bias a hotter drain subtracts a current of its own: with the source at 200 K, the drain at 300 K and \(V_D=0.15\) V the swing falls to 22 mV/decade, and below about 0.14 V the current reverses.

A stronger intervention removes the tail. Suppose the source has no states above an energy \(E_c\). With \(t\) constant and \(x=(E_c-E_b)/kT\),

\[
I\propto\int_0^{E_c-E_b}\!\sqrt{\varepsilon}\,e^{-(E_b+\varepsilon)/kT}d\varepsilon
\propto e^{-E_b/kT}\,\gamma(\tfrac32,x),
\]

where \(\gamma(\tfrac32,x)=\int_0^x y^{1/2}e^{-y}dy\). Because \(dx/dE_b=-1/kT\), lowering the barrier also widens the energy window, and

\[
S=\frac{kT\ln10}{e}\left[1+\frac{\sqrt{x}\,e^{-x}}{\gamma(\frac32,x)}\right]^{-1}.
\]

For \(E_c=0.25\) eV and \(E_b=0.20\) eV, \(x=1.93\) and \(S=45.3\) mV/decade. The value is the same for \(t=1\) and \(t=0.5\). A full cut is not needed: a source that offers only half the channel's modes above \(E_c\) gives 52.6 mV/decade. Because the transmission is the same in both directions, a drain with no states above \(E_c\) removes the same energies and gives the same integral and the same swing. So the limit can be broken, but by a filter fixed in energy at a contact rather than by clearing the channel. This calculation conserves each electron's energy; it does not describe collisions that lift electrons past the cutoff.

## The opposite limit and a real barrier shape

The factor \(t(\varepsilon)\) does not cover scattering that keeps electrons in local thermal equilibrium. For that limit use drift-diffusion, with constant diffusivity \(D\) and density \(n=N_ce^{(\mu-U)/kT}\), where \(\mu(x)\) is the local Fermi level and \(U(x)\) the potential energy. The particle flux is

\[
j=-\frac{D}{kT}\,n\frac{d\mu}{dx}=-DN_ce^{-U/kT}\frac{d}{dx}e^{\mu/kT}.
\]

Multiply by \(e^{U/kT}\) and integrate between the contacts, where \(\mu=0\) and \(\mu=-eV_D\):

\[
j=\frac{DN_c(1-e^{-eV_D/kT})}{\int e^{U/kT}dx}.
\]

Let \(u\) be the energy set by the gate and \(s(x)=\partial U/\partial u\), between 0 and 1, the local gate control. Then \(-d\ln j/du=\langle s\rangle/kT\), with weight \(e^{U/kT}\), and \(S=(kT\ln10/e)/\langle s\rangle\). A classical ballistic current depends on the top alone, so its swing contains \(s\) at the top instead.

To compare them, take a barrier with smooth edges,

\[
U=-\Delta+(u+\Delta)\,\sigma\!\left(\tfrac{x}{w}\right)-(u+\Delta+eV_D)\,\sigma\!\left(\tfrac{x-L}{w}\right),
\]

with \(\sigma(z)=1/(1+e^{-z})\), \(w=1.5\) nm, \(\Delta=0.1\) eV and \(u=0.3\) eV. Here the shape supplies the gate control, in place of \(\alpha_G\). For \(L=15\) nm, drift-diffusion gives \(59.53/0.967=61.6\) mV/decade and ballistic flow gives 60.4. Removing scattering does gain about 1 mV/decade, because diffusion also feels the flanks, where the gate is weaker. The gain closes part of the gap to 59.5 and does not cross it. Its size depends on the edge width: 0.25 mV/decade at \(w=0.5\) nm and 2.5 at \(w=3.2\) nm.

## Tunnelling and drifting scattering

Electrons can also tunnel from source to drain beneath the barrier top. Let \(\mathcal T(E;u)\) be the transmission at longitudinal energy \(E\), and \(\mathcal F(E)\) the supply \(F\) summed over \(k_y\). In the semiclassical estimate, transmission never rises when the potential rises. A gate step \(\delta\) lowers \(U\) by at most \(\delta\) anywhere, so \(\mathcal T(E;u-\delta)\le\mathcal T(E+\delta;u)\). Integrating the slope bound gives \(\mathcal F(E-\delta)\le e^{\delta/kT}\mathcal F(E)\). With \(E'=E+\delta\),

\[
I(u-\delta)\le\int\mathcal T(E';u)\,\mathcal F(E'-\delta)\,dE'\le e^{\delta/kT}I(u).
\]

Tunnelling within the conduction band thus respects the thermal limit in this estimate. Waves can also reflect above a barrier, which the estimate ignores, so I solved the wave equation for the smooth barrier:

| \(L\) (nm), mass | tunnelling share | \(S\), classical | \(S\), wave |
|---|---|---|---|
| 15, 0.19 | 20 % | 60.4 | 60.7 |
| 7, 0.19 | 74 % | 74.2 | 81.8 |
| 15, 0.05 | 60 % | 60.4 | 63.7 |

In all three cases, with \(w=1.5\) nm, the wave swing is worse than the classical one. Much sharper edges reverse this. Reflection above the top weakens as the barrier falls, so the transmission no longer moves rigidly with the barrier. For \(L=15\) nm and mass 0.19 the swing is 59.3 mV/decade at \(w=0.3\) nm, 58.7 at \(w=0.1\) nm and 58.5 for an abrupt barrier, slightly below the thermal value. Shallower abrupt steps at low bias go further: with \(V_D=0.05\) V the swing is 57.5 for \(u=0.2\) eV, \(\Delta=0.05\) eV, and 56.1 for \(u=0.3\) eV, \(\Delta=-0.2\) eV. A step of only 0.03 eV (\(u=0.3\) eV, \(\Delta=-0.27\) eV) at \(V_D=0.02\) V gives 53.4. These cases are model limits rather than transistors. Edges with \(w\le0.3\) nm are close to the atomic scale, while a gate acting through 1 nm of oxide on a 5 nm film smooths the potential over a few nanometres. A negative \(\Delta\) also means a nearly empty source: about \(2\times10^{9}\) electrons per cm² at \(\Delta=-0.2\) eV and \(1\times10^{8}\) at \(-0.27\) eV, against \(1.6\times10^{13}\) at \(\Delta=0.1\) eV.

One effect works the other way. If \(\lambda\) grows as the gate opens the channel, \(t\) is no longer a function of \(\varepsilon\) alone, and the slope bound does not cover the scattering device. Let \(\lambda\) rise from 15 to 18 nm while the barrier falls from 0.35 to 0.15 eV. Then \(t\) rises from 0.500 to 0.545, adding 0.038 decade to the 3.36 decades of the ballistic sweep. The average swing is \(200/3.398=58.9\) mV/decade for an ideal gate, slightly below thermal. Removing the scattering returns it to 59.5, so here the ballistic device has the larger swing.

## Beside real devices

The film resembles a thin-body silicon transistor in length, gate capacitance and bias; the mean free paths and \(\alpha_G\) are rough choices, not measurements. The 1 nm of oxide should be read as an equivalent thickness. A physical 1 nm of SiO₂ would leak: a rough semiclassical estimate for the two gates, with an oxide mass of 0.4 to 0.5 and a supply mass of 0.38 to 1, gives 0.03 to 0.5 µA/µm per nanometre of gate-drain overlap, far above the off-current in the table, and gate leakage is omitted here. The value \(\alpha_G=0.95\) is optimistic for this geometry. Solving the two-dimensional Laplace equation for a 15 nm gate, a 5 nm film and 1 nm oxides gives \(\alpha_G\approx0.79\) and about 75 mV/decade with abrupt junctions, and \(\alpha_G\approx0.91\) to 0.92 with 4 nm of underlap on each side; \(\alpha_D\) is about 0.07 and 0.025 in the two cases. These values are for a physical 1 nm of SiO₂. A thicker high-permittivity stack of the same equivalent thickness controls the barrier less: with abrupt junctions, \(\alpha_G\approx0.77\) for 0.5 nm of SiO₂ under 2.5 nm of permittivity 19.5, and 0.68 (88 mV/decade) for 5 nm of permittivity 19.5. Temperature is a correction about as large as the step from 62.7 to 75 mV/decade. At 85 °C an ideal gate gives 71.1 mV/decade, 11.5 above the 300 K value. Higher subbands and the other valleys of a 5 nm film multiply the current at a 0.25 eV barrier by 1.44 for hard walls and parabolic bands, and by 1.7 to 1.8 for a finite 3.1 eV oxide barrier with an oxide mass of 0.3 to 0.6, but leave the swing at 59.5. Near and above threshold the table is less secure. The spread of charge across the film lowers the effective gate capacitance from 6.9 to about 4.6 µF/cm². With this and both the charge and the current of the other valleys, for hard walls, the ballistic swing at 0.4 V rises from 112 to about 135 mV/decade and the current at 0.5 V falls from 695 to about 530 µA/µm. Band-to-band tunnelling at the drain is closed at \(V_G=0\) by a thin margin. With the model gap set to 1.12 eV, the channel valence edge lies at \(0.382-1.12=-0.738\) eV. With the contact depth \(\Delta=0.1\) eV used above, the drain conduction edge lies at \(-\Delta-eV_D=-0.700\) eV, only 0.038 eV higher. So thin a margin depends on these assumed inputs. Hard-wall confinement in a 5 nm film widens the bulk gap and raises the margin to roughly 0.09 to 0.11 eV. The drain states at that edge also lie 0.1 eV below the drain Fermi level and are only 2 % empty: with the 1.12 eV gap the bands overlap at \(V_D=0.64\) V, and the valence edge reaches the drain Fermi level at 0.74 V. A sufficiently larger drain bias or smaller gap would open that path, which this model omits. Charge traps at the oxide interface, also omitted, would weaken the gate's hold on the barrier and raise \(S\).

Within this classical and semiclassical treatment, a swing below the thermal value in a ballistic transistor therefore requires breaking a stated condition: a source whose tail is cut or thinned, a drain that refuses those energies, a drain hotter than the source at low bias, a current path other than the conduction band, or a gate stack with internal voltage gain, so that \(\alpha_G>1\).

## Numbers as computed

```
temperature 300 K, kT 25.852 meV
thermal swing kT ln10/e: 59.526 mV/decade
channel 15 nm, film 5 nm, oxide 1 nm
mass 0.19 m_e, valleys 2, drain bias 0.6 V
gate control 0.95, drain control 0.03, E0 0.4 eV
gate capacitance 6.906 uF/cm2
2D density scale N2D 4.104 e12 /cm2
thermal swing / gate control: 62.659 mV/decade
k-space current, barrier 0.05 eV: 55.874 uA/um
mode-integral current, same: 55.874 uA/um
mfp 15.0 nm: t formula 0.5000, random walks 0.5004
mfp 1.5 nm: t formula 0.0909, random walks 0.0912
largest kT*slope in 300 random cases: 0.99999993
columns below: ballistic, mfp 15 nm, mfp 1.5 nm
Vg 0.0 V: I = 0.0001552, 7.761e-05, 1.411e-05 uA/um
   S = 62.659, 62.659, 62.659 mV/decade
Vg 0.1 V: I = 0.006122, 0.003061, 0.0005565 uA/um
   S = 62.661, 62.662, 62.663 mV/decade
Vg 0.2 V: I = 0.2411, 0.1205, 0.0219 uA/um
   S = 62.738, 62.770, 62.797 mV/decade
Vg 0.3 V: I = 9.086, 4.46, 0.7993 uA/um
   S = 65.594, 66.738, 67.645 mV/decade
Vg 0.4 V: I = 165.6, 70.08, 11.4 uA/um
   S = 111.708, 121.950, 128.859 mV/decade
Vg 0.5 V: I = 695.3, 261.4, 39.72 uA/um
   S = 229.737, 248.471, 260.791 mV/decade
barrier top at Vg=0, ballistic: 0.3820 eV
gate shift that offsets mfp 15.0 nm: 18.86 mV
gate shift that offsets mfp 1.5 nm: 65.27 mV
source 300 K, drain 200 K: S 59.53 mV/decade
source 200 K, drain 300 K: S 39.68 mV/decade
source cut at 0.25 eV, barrier 0.2 eV, x = 1.934
  S ballistic 45.33, t=0.5 45.33 mV/decade
  S from cut-tail formula 45.32 mV/decade
barrier profile: edge 1.5 nm, gate-set energy 0.3 eV
  source band bottom -0.1 eV
L 15 nm, mass 0.19: top 0.2915 eV, tunnel share 19.9 %
   S classical 60.42, with tunnelling 60.72 mV/decade
L 7 nm, mass 0.19: top 0.1895 eV, tunnel share 74.0 %
   S classical 74.21, with tunnelling 81.85 mV/decade
L 15 nm, mass 0.05: top 0.2915 eV, tunnel share 60.3 %
   S classical 60.42, with tunnelling 63.73 mV/decade
drift-diffusion, L 15 nm: S 61.55 mV/decade
  mean gate control in drift-diffusion: 0.9672
all subbands, barrier 0.25 eV: current x 1.437
  S with all subbands 59.527 mV/decade
mfp 15 to 18 nm, barrier 0.35 to 0.15 eV: S 58.87 mV/dec
  same sweep, ballistic: S 59.53 mV/decade
ideal gate at 85 C: S 71.07 mV/decade
band-to-band margin at Vg=0, gap 1.12 eV: 0.038 eV
```
